**Vacancy order and zone folding in an AlB2-type silicide**

The program asserts that a √3×√3 vacancy lattice makes K and K′ reciprocal vectors of the ordered plane, so both fold onto Γ. Here a and c are the lattice lengths, t is the Si hopping, U is the vacancy-site potential, q is the wave vector from Γ and v is the cone slope. Explicit sums compare aligned, alternating and spiral stackings; in the spiral case K is displaced from Γ along kz. Diagonalization shows four zero-energy states before removal of a Si orbital and three afterwards, with outer levels at ±√6t. The program also asserts the K–K′ coupling U/3 and the slope v = √3at/2, which is 3.29 eV Å for the chosen parameters. Further cases illustrate the effects of a neighbour potential, Er d orbitals and interplane hopping. With the parameters chosen here, they shift or split the levels by about 0.1 to 0.3 eV. These sizes are not upper limits, since stronger couplings give larger changes. For finite domains the program computes no spectrum: it only multiplies v by the q width of a geometric sum, which gives a rough energy scale of 0.21 eV. The model is therefore not a quantitative band structure.

## Program and output

```python
"""
Result under test: a root-three by root-three array of Si vacancies in the
honeycomb planes of an AlB2-type silicide folds K and K' of the 1x1 zone onto
Gamma. Of the four zero-energy pz states meeting there, three survive removal
of the vacancy site and form levels 0, +v|q|, -v|q| near Gamma.
Symbols: a, c lattice lengths (angstrom); t hopping between neighbours (eV);
U potential on the vacancy site (eV); q wave vector from Gamma (1/angstrom);
v = sqrt(3) a t / 2 slope of the cone (eV angstrom).
Er orbitals dxz, dyz are used only to size an effect left out of the pz model.
"""
import numpy as np
from scipy import constants as const

a, c, t = 3.8, 4.1, 1.0
a1 = a * np.array([1.0, 0.0])
a2 = a * np.array([0.5, np.sqrt(3) / 2])
prim = np.array([a1, a2])
sup = np.array([a1 + a2, 2 * a2 - a1])
two = 2 * prim
bond = a / np.sqrt(3)


def reciprocal(cell):
    return 2 * np.pi * np.linalg.inv(cell).T


def make_sites(shifts, with_er=False):
    """Sites ordered by kind: all A, all B, then Er dxz (X) and dyz (Y)."""
    base = [("A", 0 * a1), ("B", (a1 + a2) / 3)]
    if with_er:
        centre = 2 * (a1 + a2) / 3
        base += [("X", centre), ("Y", centre)]
    return [(kind, pos + s) for kind, pos in base for s in shifts]


def element(ki, kj, d, w):
    """Hopping between orbitals ki and kj separated laterally by d."""
    if abs(np.linalg.norm(d) - bond) > 1e-6:
        return 0.0
    if {ki, kj} == {"A", "B"}:
        return -t
    if ki in "XY" and kj in "AB":
        return w * d["XY".index(ki)] / bond
    if kj in "XY" and ki in "AB":
        return -w * d["XY".index(kj)] / bond
    return 0.0


def bloch(k, cell, sites, w=0.0, eps_d=0.0):
    """Bloch matrix by explicit enumeration of neighbours in real space."""
    n = len(sites)
    h = np.zeros((n, n), complex)
    cells = [i * cell[0] + j * cell[1]
             for i in range(-2, 3) for j in range(-2, 3)]
    for i, (ki, ri) in enumerate(sites):
        if ki in "XY":
            h[i, i] += eps_d
        for j, (kj, rj) in enumerate(sites):
            for shift in cells:
                d = rj + shift - ri
                amp = element(ki, kj, d, w)
                if amp:
                    h[i, j] += amp * np.exp(1j * np.dot(k, d))
    assert np.allclose(h, h.conj().T)
    return h


def remove(h, indices):
    return np.delete(np.delete(h, indices, 0), indices, 1)


def nearest(levels, energy, count):
    order = np.argsort(abs(levels - energy))[:count]
    return np.sort(levels[order])


eig = np.linalg.eigvalsh
gamma = np.zeros(2)

# Zone corner, tested by distances to all nearby reciprocal lattice points
b = reciprocal(prim)
K = (2 * b[0] + b[1]) / 3
distances = np.sort([np.linalg.norm(K - i * b[0] - j * b[1])
                     for i in range(-3, 4) for j in range(-3, 4)])
assert np.allclose(distances[:3], np.linalg.norm(K))
assert distances[3] > distances[2] + 0.1
assert np.isclose(np.linalg.norm(K), 4 * np.pi / (3 * a))

# Translations that leave the K phase unchanged are exactly the superlattice
for n in range(-6, 7):
    for m in range(-6, 7):
        T = n * a1 + m * a2
        phase_is_one = abs(np.exp(1j * K @ T) - 1) < 1e-9
        coords = T @ np.linalg.inv(sup)
        in_superlattice = np.allclose(coords, np.round(coords), atol=1e-9)
        assert phase_is_one == in_superlattice == ((m - n) % 3 == 0)
B = reciprocal(sup)
assert np.allclose(K, B[0])
area_ratio = abs(np.linalg.det(sup) / np.linalg.det(prim))
assert np.isclose(area_ratio, 3)

# Folding seen in the spectra at a generic wave vector
shifts3 = [0 * a1, a1, 2 * a1]
s1, s3 = make_sites([0 * a1]), make_sites(shifts3)
s4 = make_sites([0 * a1, a1, a2, a1 + a2])
q0 = np.array([0.13, 0.07])
union = np.sort(np.concatenate(
    [eig(bloch(q0 + p, prim, s1)) for p in (gamma, K, -K)]))
assert np.allclose(eig(bloch(q0, sup, s3)), union)
full = bloch(gamma, sup, s3)
pristine_levels = eig(full)
assert np.sum(abs(pristine_levels) < 1e-9) == 4
min_two = min(abs(eig(bloch(gamma, two, s4))))
assert np.isclose(min_two, t)


# Vacancy structure factor at K for three stackings, by explicit sums
def stack_factor(kz, plane_shift):
    total = 0
    for p in range(12):
        for i in range(4):
            for j in range(4):
                r = i * sup[0] + j * sup[1] + plane_shift(p) * a1
                total += np.exp(1j * (K @ r + kz * p * c))
    return abs(total) / (12 * 16)


kz_shift = 2 * np.pi / (3 * c)
aligned = stack_factor(0, lambda p: 0)
alternating = stack_factor(0, lambda p: p % 2)
spiral = stack_factor(0, lambda p: p)
spiral_shifted = stack_factor(kz_shift, lambda p: p)
assert np.isclose(aligned, 1) and np.isclose(alternating, 0.5)
assert spiral < 1e-9 and np.isclose(spiral_shifted, 1)

# Coupling of K and K' by a potential on the vacancy site
posA = [r for kind, r in s3 if kind == "A"]
posB = [r for kind, r in s3 if kind == "B"]
zero3 = np.zeros(3)
KA = np.concatenate([[np.exp(1j * K @ r) for r in posA], zero3]) / np.sqrt(3)
KB = np.concatenate([zero3, [np.exp(1j * K @ r) for r in posB]]) / np.sqrt(3)
site0 = np.diag([1.0, 0, 0, 0, 0, 0])
U = 2.0
coupling = np.vdot(KA, U * site0 @ KA.conj())
assert np.isclose(coupling, U / 3)
small_U = 0.001
moved = nearest(eig(full + small_U * site0), 0, 4)
assert np.isclose(moved[-1], 2 * small_U / 3, rtol=1e-3)

finite_levels = eig(full + U * site0)
assert np.sum(abs(finite_levels) < 1e-9) == 3
for E in finite_levels[abs(finite_levels) > 1e-9]:
    assert np.isclose(1 / U, (2 / E + E / (E**2 - 9 * t**2)) / 3)

# Complete removal: three surviving states and two outer levels
vac = remove(full, [0])
vac_levels = eig(vac)
assert np.sum(abs(vac_levels) < 1e-9) == 3
assert np.allclose(vac_levels[[0, -1]], [-np.sqrt(6) * t, np.sqrt(6) * t])
survivors = [KB, KB.conj(), (KA - KA.conj()) / np.sqrt(2)]
for state in survivors:
    assert abs(state[0]) < 1e-12
    assert np.allclose(vac @ state[1:], 0)
large_U = eig(full + 1e5 * site0)[:5]
assert np.allclose(large_U, vac_levels, atol=1e-3)

# Cone slope and flat level near Gamma
v = np.sqrt(3) * a * t / 2
q_small = 1e-3
slopes = []
for angle in (0.0, 0.4, 1.1):
    q = q_small * np.array([np.cos(angle), np.sin(angle)])
    triplet = nearest(eig(remove(bloch(q, sup, s3), [0])), 0, 3)
    slopes.append((triplet[2] - triplet[0]) / (2 * q_small))
    pristine = eig(bloch(K + q, prim, s1))
    assert np.isclose((pristine[1] - pristine[0]) / (2 * q_small), v,
                      rtol=3e-3)
assert np.allclose(slopes, v, rtol=3e-3)
assert min(abs(eig(remove(bloch(q0, sup, s3), [0])))) < 1e-9
speed = v * const.e * 1e-10 / const.hbar

# Left out 1: potential shift on the three neighbours of the vacancy
delta = 0.2
shifted = nearest(eig(vac + np.diag([0, 0, delta, delta, delta])), 0, 3)
assert np.allclose(shifted, [0, delta, delta])

# Left out 2: Er dxz, dyz orbitals, both adjacent Si planes in phase at kz=0
eps_d, V_d = 2.0, 0.2
w = 2 * V_d
s1d, s3d = make_sites([0 * a1], True), make_sites(shifts3, True)
E_d = eps_d / 2 - np.sqrt(eps_d**2 / 4 + 4.5 * w**2)
hyb = nearest(eig(remove(bloch(gamma, sup, s3d, w, eps_d), [0])), E_d, 3)
assert np.allclose(hyb, E_d)
q = np.array([q_small, 0])
trip_d = nearest(eig(remove(bloch(q, sup, s3d, w, eps_d), [0])), E_d, 3)
pair_d = nearest(eig(bloch(K + q, prim, s1d, w, eps_d)), E_d, 2)
v_vac_d = (trip_d[2] - trip_d[0]) / (2 * q_small)
v_full_d = (pair_d[1] - pair_d[0]) / (2 * q_small)
assert abs(v_vac_d - v_full_d) < 0.02

# Left out 3: interplane hopping, vacancies on alternating A sites, kz=0
tz = 0.1
link = -2 * tz * np.eye(6)
double = np.block([[full, link], [link, full]])
plane_levels = nearest(eig(remove(double, [0, 7])), 0, 6)
expected = tz * np.array([-2, -2, -1, 1, 2, 2])
assert np.allclose(plane_levels, expected, atol=0.005)

# Left out 4: finite ordered domains, first minimum found by scanning
period = np.linalg.norm(sup[0])
rows = 15
width = rows * period
unit = sup[0] / period
scan = np.linspace(0, 0.1, 10001)
signal = np.array([abs(sum(np.exp(1j * (K + s * unit) @ (n * sup[0]))
                           for n in range(rows))) for s in scan])
first = next(i for i in range(1, len(scan) - 1)
             if signal[i] < signal[i - 1] and signal[i] <= signal[i + 1])
q_blur = scan[first]
assert np.isclose(q_blur, 2 * np.pi / width, atol=2e-5)
kT = const.k * 300 / const.e


def show(values):
    return " ".join(f"{x + 0.0:.3f}" for x in np.round(values, 3))


print(f"lattice length a = {a:.2f} angstrom")
print(f"plane spacing c = {c:.2f} angstrom")
print(f"hopping t = {t:.2f} eV")
print(f"superlattice period = {period:.3f} angstrom")
print(f"cell area ratio = {area_ratio:.3f}")
print(f"Si per Er after ordering = {(len(s3) - 1) / len(shifts3):.3f}")
print(f"|K| = {np.linalg.norm(K):.4f} 1/angstrom")
print("K in units of superlattice B1, B2 =", show(K @ np.linalg.inv(B)))
print("-K in units of superlattice B1, B2 =", show(-K @ np.linalg.inv(B)))
print(f"2x2 pristine, smallest |E| at Gamma = {min_two:.3f} eV")
print(f"vacancy factor at K, aligned planes = {aligned:.3f}")
print(f"vacancy factor at K, alternating planes = {alternating:.3f}")
print(f"vacancy factor at K, spiral planes = {spiral:.3f}")
print(f"vacancy factor, spiral, kz shifted = {spiral_shifted:.3f}")
print(f"kz shift for spiral planes = {kz_shift:.4f} 1/angstrom")
print("pristine folded levels at Gamma (eV):", show(pristine_levels))
print(f"site potential U = {U:.2f} eV")
print(f"K-K' coupling on A = {coupling.real:.4f} eV")
print("levels with this U (eV):", show(finite_levels))
print("levels with site removed (eV):", show(vac_levels))
print(f"cone slope, formula = {v:.4f} eV angstrom")
print("cone slopes, vacancy lattice (eV angstrom):", show(slopes))
print(f"q used for slopes = {q_small:.4f} 1/angstrom")
print(f"cone velocity = {speed:.3e} m/s")
print(f"neighbour potential shift = {delta:.2f} eV")
print("triplet with neighbour shift (eV):", show(shifted))
print(f"Er d level = {eps_d:.2f} eV")
print(f"Er-Si coupling per plane = {V_d:.2f} eV")
print("triplet with Er d orbitals (eV):", show(hyb))
print(f"slope with Er d, vacancies = {v_vac_d:.3f} eV angstrom")
print(f"slope with Er d, full sheet = {v_full_d:.3f} eV angstrom")
print(f"interplane hopping = {tz:.2f} eV")
print("alternating-plane levels (eV):", show(plane_levels))
print(f"ordered domain width = {width:.1f} angstrom")
print(f"domain blur in q = {q_blur:.4f} 1/angstrom")
print(f"energy scale, v times domain blur in q = {v * q_blur:.3f} eV")
print(f"thermal energy at 300 K = {kT:.4f} eV")
print("success")
```

It prints:

```
lattice length a = 3.80 angstrom
plane spacing c = 4.10 angstrom
hopping t = 1.00 eV
superlattice period = 6.582 angstrom
cell area ratio = 3.000
Si per Er after ordering = 1.667
|K| = 1.1023 1/angstrom
K in units of superlattice B1, B2 = 1.000 0.000
-K in units of superlattice B1, B2 = -1.000 0.000
2x2 pristine, smallest |E| at Gamma = 1.000 eV
vacancy factor at K, aligned planes = 1.000
vacancy factor at K, alternating planes = 0.500
vacancy factor at K, spiral planes = 0.000
vacancy factor, spiral, kz shifted = 1.000
kz shift for spiral planes = 0.5108 1/angstrom
pristine folded levels at Gamma (eV): -3.000 0.000 0.000 0.000 0.000 3.000
site potential U = 2.00 eV
K-K' coupling on A = 0.6667 eV
levels with this U (eV): -2.783 0.000 0.000 0.000 1.205 3.578
levels with site removed (eV): -2.449 0.000 0.000 0.000 2.449
cone slope, formula = 3.2909 eV angstrom
cone slopes, vacancy lattice (eV angstrom): 3.291 3.291 3.291
q used for slopes = 0.0010 1/angstrom
cone velocity = 5.000e+05 m/s
neighbour potential shift = 0.20 eV
triplet with neighbour shift (eV): 0.000 0.200 0.200
Er d level = 2.00 eV
Er-Si coupling per plane = 0.20 eV
triplet with Er d orbitals (eV): -0.311 -0.311 -0.311
slope with Er d, vacancies = 3.502 eV angstrom
slope with Er d, full sheet = 3.501 eV angstrom
interplane hopping = 0.10 eV
alternating-plane levels (eV): -0.200 -0.200 -0.100 0.100 0.200 0.200
ordered domain width = 98.7 angstrom
domain blur in q = 0.0636 1/angstrom
energy scale, v times domain blur in q = 0.209 eV
thermal energy at 300 K = 0.0259 eV
success
```
